# Power-law photocurrents do not establish an exponential distribution of trap depths: verification in Python

```python
"""
Result under test: traps of ONE energy, emptied by tunnelling over widely
distributed distances, give a photocurrent close to a power law, which can be
mistaken for thermal emission from an exponential distribution of trap depths.

Tunnelling model: rate w(x) = w0 exp(-2 kappa x), distances ~ exp(-x/lam)/lam,
  alpha = 1/(2 kappa lam), induced charge q x/d per electron, and for w0 t >> 1
  J = q N alpha Gamma(1+alpha)/(2 kappa d) (w0 t)^-alpha / t
      * [ln(w0 t) - digamma(1+alpha)].
Thermal model: rate nu0 exp(-E/kT), depths ~ exp(-E/kT0)/kT0, which gives
  a release rate a Gamma(1+a) (nu0 t)^-a / t with a = T/T0.
Units: nm, eV, s, K; areal densities in cm^-2; currents in A/cm2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import simpson
from scipy.special import gamma, digamma

q = sc.e
kB = sc.k / sc.e
hbar_eV = sc.hbar / sc.e

# Chosen parameters (rough values for a defect-rich HfO2 film)
depth = 1.5            # trap level below conduction band, eV
above_fermi = 0.5      # trap level above electrode Fermi level, eV
mass = 0.15            # tunnelling mass / electron mass
lam = 1.0              # decay length of the trap profile, nm
d = 20.0               # film thickness, nm
w0 = 1e13              # attempt rate, also used as nu0, 1/s
trap_density = 1e11    # traps, cm^-2
fill = 0.1             # filled fraction
capture_area = 1e-13   # capture cross-section, cm^2
pulse = 1e-8           # light pulse length, s
field = 0.01           # collecting field, V/nm
eps_r = 20.0           # relative permittivity
T = 300.0

filled = fill * trap_density
kappa = np.sqrt(2 * mass * sc.m_e * depth * q) / sc.hbar * 1e-9
alpha = 1 / (2 * kappa * lam)
times = np.logspace(-7, -1, 61)
x = np.linspace(1e-9, d, 20001)
profile = filled * np.exp(-x / lam) / lam
rate = w0 * np.exp(-2 * kappa * x)


def current(t, n=profile, w=rate):
    """Current density by quadrature over trap distance."""
    t = np.atleast_1d(t)[:, None]
    return q * simpson(n * x / d * w * np.exp(-w * t), x=x, axis=1)


def thermal_release(t, kT0, temp):
    """Release rate per filled trap by quadrature over trap depth."""
    E = np.linspace(0, 4, 20001)
    nu = w0 * np.exp(-E / (kB * temp))
    t = np.atleast_1d(t)[:, None]
    return simpson(np.exp(-E / kT0) / kT0 * nu * np.exp(-nu * t), x=E, axis=1)


def line_fit(J):
    """Decay exponent, fitted line, and largest factor away from the line."""
    coef = np.polyfit(np.log(times), np.log(J), 1)
    line = np.polyval(coef, np.log(times))
    worst = np.exp(np.max(np.abs(np.log(J) - line)))
    return -coef[0], np.exp(line), worst


# --- Tunnelling law from the complex energy of a level facing a metal ---
def level_width(distance, h=0.05, metal_bottom=5.0):
    hop = sc.hbar**2 / (2 * mass * sc.m_e * (h * 1e-9)**2) / q
    site = int(round(distance / h))
    size = site + int(round(5 / h))
    H = np.diag(np.full(size, 2 * hop + 0j))
    H -= hop * (np.eye(size, k=1) + np.eye(size, k=-1))
    H[site, site] -= np.sqrt(depth * (depth + 4 * hop))
    phase = np.arccos(1 - (metal_bottom - depth) / (2 * hop))
    H[0, 0] -= hop * np.exp(1j * phase)
    levels = np.linalg.eigvals(H)
    return -2 * levels[np.argmin(np.abs(levels + depth))].imag


decay_numeric = np.log(level_width(2.0) / level_width(3.0))
assert abs(decay_numeric / (2 * kappa) - 1) < 5e-3  # lattice step and level shift

# --- Closed form of the current and of its local exponent ---
J = current(times)
log_term = np.log(w0 * times) - digamma(1 + alpha)
J_formula = (q * filled * alpha * gamma(1 + alpha) / (2 * kappa * d)
             * (w0 * times)**(-alpha) / times * log_term)
formula_error = np.max(np.abs(J_formula / J - 1))
assert formula_error < 1e-6
step = 1e-3
beta_numeric = -np.log(current(times * np.exp(step))
                       / current(times * np.exp(-step))) / (2 * step)
beta = 1 + alpha - 1 / log_term
assert np.max(np.abs(beta - beta_numeric)) < 1e-5

# --- Same release rates from distances and from depths at one temperature ---
kT0_map = 2 * kappa * lam * kB * T
release_x = simpson(np.exp(-x / lam) / lam * rate
                    * np.exp(-rate * times[:, None]), x=x, axis=1)
release_E = thermal_release(times, kT0_map, T)
assert np.max(np.abs(release_x / release_E - 1)) < 1e-5

# --- The false reading: fit a power law, infer a depth distribution ---
slope, line, worst = line_fit(J)
alpha_fit = slope - 1
kT0_false = kB * T / alpha_fit
release_false = thermal_release(times, kT0_false, T)
power_law = (alpha_fit * gamma(1 + alpha_fit)
             * (w0 * times)**(-alpha_fit) / times)
assert np.max(np.abs(release_false / power_law - 1)) < 1e-5
weighted_density = np.exp(np.mean(np.log(J / (q * release_false))))
J_false = q * weighted_density * release_false
mismatch = np.max(np.abs(J_false / J - 1))
assert mismatch < 0.06

# --- Breadth of the distances is what makes the power law ---
uniform = np.where(x < 8, filled / 8, 0.0)
narrow = filled * np.exp(-0.5 * ((x - 4) / 0.1)**2) / (0.1 * np.sqrt(2 * np.pi))
slope_uniform, _, worst_uniform = line_fit(current(times, n=uniform))
_, _, worst_narrow = line_fit(current(times, n=narrow))
assert worst_uniform < 1.06 and worst_narrow > 10

# --- Temperature separates the models ---
temps = [200.0, 300.0, 400.0]
slopes_tunnel, slopes_thermal = [], []
for temp in temps:
    emission = w0 * np.exp(-depth / (kB * temp))
    slopes_tunnel.append(line_fit(current(times, w=rate + emission))[0])
    slopes_thermal.append(line_fit(thermal_release(times, kT0_false, temp))[0])
    assert abs(slopes_thermal[-1] - 1 - kB * temp / kT0_false) < 1e-4
assert np.ptp(slopes_tunnel) < 1e-3 < np.ptp(slopes_thermal)

# --- Filling by tunnelling at the same rates as emptying changes the decay ---
J_path = current(times, n=profile * -np.expm1(-rate * pulse))
late = times > 1e-4
assert np.max(np.abs(J_path / (pulse * beta * J / times) - 1)[late]) < 1e-3
slope_path = line_fit(J_path)[0]
assert slope_path > slope + 0.9

# --- Sizes of neglected effects ---
action = (2 * kappa / np.sqrt(depth) * 2 / (3 * field)
          * (depth**1.5 - (depth - field * x)**1.5))
slope_field = line_fit(current(times, w=w0 * np.exp(-action)))[0]
point_rate = 4 * depth / hbar_eV * np.exp(-2 * kappa * x) / (2 * kappa * x)
slope_point, _, worst_point = line_fit(current(times, w=point_rate))
slope_slow = line_fit(current(times, w=rate / 100))[0]
x_first, x_last = np.log(w0 * times[[0, -1]]) / (2 * kappa)
s = np.linspace(0, 2 * x_last, 2001)
neighbours = simpson(trap_density * 1e-14 / lam * np.exp(-s / lam)
                     * np.pi * (x_last**2 - (s - x_last)**2), x=s)
own_field = q * filled * 1e4 / (sc.epsilon_0 * eps_r) * 1e-8
far_side = np.exp(-(d - 2 * x_last) / lam)
backfill = np.exp(-above_fermi / (kB * 400))
emission_400 = w0 * np.exp(-depth / (kB * 400))
retrapping = capture_area * trap_density
injected = -np.log(1 - fill) / capture_area
moments = np.linspace(times[0] - pulse / 2, times[0] + pulse / 2, 101)
pulse_error = simpson(current(moments), x=moments) / pulse / J[0] - 1
assert neighbours < 0.1 and far_side < 0.01 and retrapping < 0.05
assert abs(pulse_error) < 0.01

print(f"Trap level below conduction band: {depth} eV; mass {mass} m_e")
print(f"Trap level above Fermi level: {above_fermi} eV")
print(f"Profile length {lam} nm; film {d} nm; attempt rate {w0:.0e} 1/s")
print(f"Traps {trap_density:.1e} cm^-2; filled {filled:.1e} cm^-2")
print(f"Capture cross-section {capture_area:.0e} cm^2; pulse {pulse:.0e} s")
print(f"kappa = {kappa:.4f} 1/nm; 2 kappa = {2*kappa:.4f} 1/nm")
print(f"Lattice decay of level width: {decay_numeric:.4f} 1/nm")
print(f"alpha = 1/(2 kappa lam) = {alpha:.4f}")
print(f"digamma(1+alpha) = {digamma(1+alpha):.4f}")
print(f"Gamma(1+alpha) = {gamma(1+alpha):.4f}")
print(f"Closed form vs quadrature, largest rel. error: {formula_error:.1e}")
print(f"Log bracket at 1e-7 s, 1e-1 s: {log_term[0]:.3f}, {log_term[-1]:.3f}")
print(f"Local exponent at 1e-7 s, 1e-1 s: {beta[0]:.4f}, {beta[-1]:.4f}")
print(f"Distance emptied at 1e-7 s, 1e-1 s: {x_first:.2f}, {x_last:.2f} nm")
print(f"kT at 300 K: {kB*T:.5f} eV")
print(f"kT0 with identical release rates at 300 K: {kT0_map:.4f} eV")
print(f"Fitted exponent: {slope:.4f}; fitted alpha: {alpha_fit:.4f}")
print(f"Largest factor between current and fitted line: {worst:.4f}")
print(f"False kT0 from the fit: {kT0_false:.4f} eV")
E_first, E_last = kB * T * np.log(w0 * times[[0, -1]])
print(f"False depth range probed: {E_first:.3f} to {E_last:.3f} eV")
print(f"False filled density x mean x/d: {weighted_density:.2e} cm^-2")
print("time (s) | tunnelling J (A/cm2) | false thermal J (A/cm2)")
for i in range(0, 61, 10):
    print(f"  {times[i]:.0e} | {J[i]:.3e} | {J_false[i]:.3e}")
print(f"Largest relative mismatch of the two currents: {100*mismatch:.2f} %")
print(f"Fall of tunnelling current over window: {J[0]/J[-1]:.2e} times")
print(f"Uniform distances 0-8 nm: exponent {slope_uniform:.4f}")
print(f"  largest factor from line: {worst_uniform:.4f}")
print(f"Narrow distances 4 +- 0.1 nm: factor from line {worst_narrow:.1e}")
for temp, a, b in zip(temps, slopes_tunnel, slopes_thermal):
    print(f"Exponent at {temp:.0f} K: tunnelling {a:.4f}, thermal {b:.4f}")
print(f"Exponent if tunnelling fills at the emptying rates: {slope_path:.4f}")
print(f"Exponent with {field*10:.1f} MV/cm collecting field: {slope_field:.4f}")
print(f"Exponent with point-trap prefactor: {slope_point:.4f}")
print(f"  largest factor from line: {worst_point:.4f}")
print(f"Exponent with attempt rate 100 times lower: {slope_slow:.4f}")
print(f"Field of trapped charge (eps_r {eps_r:.0f}): {own_field:.1e} MV/cm")
print(f"Traps nearer than the electrode at 1e-1 s: {neighbours:.3f}")
print(f"Far-electrode density ratio at 1e-1 s: {far_side:.1e}")
print(f"Thermal emission rate of real level, 400 K: {emission_400:.1e} 1/s")
print(f"Back-filling factor from metal, 400 K: {backfill:.1e}")
print(f"Capture probability per pass of film: {retrapping:.1e}")
print(f"Injected electrons needed for filling: {injected:.2e} cm^-2")
print(f"Injection current in pulse: {q*injected/pulse:.1f} A/cm2")
print(f"Pulse-length error at 1e-7 s: {100*pulse_error:.2f} %")
print("done: every assertion held")
```

It prints:

```
Trap level below conduction band: 1.5 eV; mass 0.15 m_e
Trap level above Fermi level: 0.5 eV
Profile length 1.0 nm; film 20.0 nm; attempt rate 1e+13 1/s
Traps 1.0e+11 cm^-2; filled 1.0e+10 cm^-2
Capture cross-section 1e-13 cm^2; pulse 1e-08 s
kappa = 2.4301 1/nm; 2 kappa = 4.8603 1/nm
Lattice decay of level width: 4.8577 1/nm
alpha = 1/(2 kappa lam) = 0.2058
digamma(1+alpha) = -0.2818
Gamma(1+alpha) = 0.9167
Closed form vs quadrature, largest rel. error: 6.7e-16
Log bracket at 1e-7 s, 1e-1 s: 14.097, 27.913
Local exponent at 1e-7 s, 1e-1 s: 1.1348, 1.1699
Distance emptied at 1e-7 s, 1e-1 s: 2.84, 5.69 nm
kT at 300 K: 0.02585 eV
kT0 with identical release rates at 300 K: 0.1256 eV
Fitted exponent: 1.1570; fitted alpha: 0.1570
Largest factor between current and fitted line: 1.0438
False kT0 from the fit: 0.1646 eV
False depth range probed: 0.357 to 0.714 eV
False filled density x mean x/d: 9.96e+08 cm^-2
time (s) | tunnelling J (A/cm2) | false thermal J (A/cm2)
  1e-07 | 2.554e-05 | 2.666e-05
  1e-06 | 1.850e-06 | 1.857e-06
  1e-05 | 1.314e-07 | 1.294e-07
  1e-04 | 9.186e-09 | 9.011e-09
  1e-03 | 6.347e-10 | 6.277e-10
  1e-02 | 4.342e-11 | 4.372e-11
  1e-01 | 2.947e-12 | 3.046e-12
Largest relative mismatch of the two currents: 4.38 %
Fall of tunnelling current over window: 8.67e+06 times
Uniform distances 0-8 nm: exponent 0.9520
  largest factor from line: 1.0425
Narrow distances 4 +- 0.1 nm: factor from line 1.8e+14
Exponent at 200 K: tunnelling 1.1570, thermal 1.1047
Exponent at 300 K: tunnelling 1.1570, thermal 1.1570
Exponent at 400 K: tunnelling 1.1570, thermal 1.2094
Exponent if tunnelling fills at the emptying rates: 2.1519
Exponent with 0.1 MV/cm collecting field: 1.1590
Exponent with point-trap prefactor: 1.1565
  largest factor from line: 1.0343
Exponent with attempt rate 100 times lower: 1.1423
Field of trapped charge (eps_r 20): 9.0e-04 MV/cm
Traps nearer than the electrode at 1e-1 s: 0.029
Far-electrode density ratio at 1e-1 s: 1.8e-04
Thermal emission rate of real level, 400 K: 1.3e-06 1/s
Back-filling factor from metal, 400 K: 5.0e-07
Capture probability per pass of film: 1.0e-02
Injected electrons needed for filling: 1.05e+12 cm^-2
Injection current in pulse: 16.9 A/cm2
Pulse-length error at 1e-7 s: 0.10 %
done: every assertion held
```
